# Tunnelling Discharge of Uniform Traps: Inverse-Time Current and Logarithmic Front

## The emptying front and the electron current

One second after the traps in a 10 nm hafnia layer have been filled, the model capacitor treated here sends electrons into its near electrode at $2.9\times10^{-9}$ A/cm², yet the current in the wire joining its two terminals is $5.6\times10^{-10}$ A/cm², about one fifth as large. At 1000 s the first current has fallen by a factor of 1000 and the second by a factor of 815. Meanwhile the front between emptied and filled traps has moved from a depth of 5.3 nm to 6.6 nm. These numbers follow from one property of tunnelling, the exponential dependence of the escape time on depth, together with the electrostatics of a capacitor.

The capacitor is a charge-trap memory stack. A layer of nonpolar HfO2 of thickness $d=10$ nm touches a metal electrode at $x=0$. On its far side is an 8 nm Al2O3 layer, which blocks escape in that direction, and then a second metal electrode. At time $t=0$ the hafnia holds a uniform density $N=10^{18}$ cm⁻³ of traps, each filled with one electron. A filled trap is negative and an empty one neutral. After filling, the electrodes are held at equal potential, and the field in the hafnia is at first neglected. Currents are given as positive magnitudes per unit area, and $q$ is the positive elementary charge.

The trap level lies $E_t=1.5$ eV below the conduction band of the hafnia. The Fermi level of the metal is taken to lie 2.0 eV below the same band, so the trapped electron is 0.5 eV above the Fermi level and finds empty metal states at its own energy. Refilling is neglected. So are hops from trap to trap, which will turn out to be the least secure omission.

The escape rate can be worked out for a one-dimensional trap. Let $z$ be the coordinate across the barrier, with the trap at $z=x$ and the metal at $z<0$. Measure energy from the conduction band of the oxide, and use one effective mass $m$ throughout. An electron of energy $E=-\hbar^2\tilde\kappa^2/2m$ has a wave function in the barrier that obeys $\psi''=\tilde\kappa^2\psi$. In the metal, whose band bottom lies an energy $W$ lower, it is a wave of wavenumber $k$, with $k^2+\tilde\kappa^2=2mW/\hbar^2$. A decaying state has an outgoing wave there:

$$
\psi=\begin{cases}e^{-ikz}, & z<0,\\ Ae^{\tilde\kappa z}+Be^{-\tilde\kappa z}, & 0<z<x,\\ Ce^{-\tilde\kappa z}, & z>x.\end{cases}
$$

Continuity of $\psi$ and $\psi'$ at $z=0$ gives $A+B=1$ and $\tilde\kappa(A-B)=-ik$. Adding and subtracting these,

$$
A=\frac{\tilde\kappa-ik}{2\tilde\kappa},\qquad B=\frac{\tilde\kappa+ik}{2\tilde\kappa},\qquad r\equiv\frac BA=\frac{\tilde\kappa+ik}{\tilde\kappa-ik}.
$$

Represent the trap by an attractive delta function of strength $g$, which makes the slope jump by $\psi'(x^+)-\psi'(x^-)=-g\psi(x)$. Since $\psi(x)=Ae^{\tilde\kappa x}+Be^{-\tilde\kappa x}$, the slope just outside the trap is $-\tilde\kappa\psi(x)$, and the jump condition reads

$$
-\tilde\kappa\left(Ae^{\tilde\kappa x}+Be^{-\tilde\kappa x}\right)-\tilde\kappa\left(Ae^{\tilde\kappa x}-Be^{-\tilde\kappa x}\right)=-g\left(Ae^{\tilde\kappa x}+Be^{-\tilde\kappa x}\right).
$$

The terms in $B$ on the left cancel. Division by $-Ae^{\tilde\kappa x}$ leaves

$$
2\tilde\kappa=g\left(1+re^{-2\tilde\kappa x}\right).
$$

For an isolated trap the last term vanishes, so $g=2\kappa$ with $\kappa=\sqrt{2mE_t}/\hbar$. For a distant metal the term is small, and to first order $\tilde\kappa=\kappa(1+re^{-2\kappa x})$, with $r$ evaluated at $\kappa$. Squaring to the same order gives $E=-E_t(1+2re^{-2\kappa x})$. Multiplying numerator and denominator of $r$ by $\kappa+ik$ shows that its imaginary part is $2\kappa k/(\kappa^2+k^2)$. The probability $|\psi|^2$ varies as $e^{2\,{\rm Im}(E)t/\hbar}$, and the escape rate is therefore

$$
\frac1\tau=-\frac{2\,{\rm Im}\,E}{\hbar}=\frac{8E_t}{\hbar}\,\frac{\kappa k}{\kappa^2+k^2}\,e^{-2\kappa x}.
$$

The prefactor does not depend on depth. As a test of the exponent, the full equation for $\tilde\kappa$ was solved numerically with $W=10$ eV for traps at 3 and 5 nm. The logarithmic slope of the rate agreed with $2\kappa$ to within one part in $10^4$.

A real trap is three-dimensional and coupled to a lattice. Its prefactor is different and can vary slowly with depth. That variation is neglected here, and the prefactor is replaced by a constant parameter:

$$
\tau(x)=\tau_0e^{x/\lambda},\qquad \lambda=\frac1{2\kappa}.
$$

With $m=0.2$ electron masses, $\kappa=2.806$ nm⁻¹ and $\lambda=1/(2\times2.806\ {\rm nm^{-1}})=0.178$ nm. The rough value $\tau_0=10^{-13}$ s is assumed. The escape times then run from $10^{-13}$ s at the electrode to $\tau_d=\tau(d)=2.4\times10^{11}$ s at the far side of the hafnia. This span of more than 24 decades across 10 nm shapes everything that follows.

Each trap empties at a constant rate, so the average filled fraction $f$ at depth $x$ obeys $\partial f/\partial t=-f/\tau(x)$ with $f=1$ at $t=0$. The solution is $f=e^{-t/\tau(x)}$. Define a depth $x_f$ by the condition $\tau(x_f)=t$:

$$
x_f(t)=\lambda\ln\frac{t}{\tau_0}.
$$

Then $t/\tau(x)=e^{x_f/\lambda}e^{-x/\lambda}$, and the filled fraction becomes

$$
f(x,t)=\exp\left[-e^{-(x-x_f)/\lambda}\right].
$$

Time enters through $x_f$ alone. The profile keeps its shape as it moves inward, as long as it lies inside the layer. At depths smaller than $x_f$ by more than a few $\lambda$ the traps are empty; at depths greater than $x_f$ by more than a few $\lambda$ they are still full.

To find the depth at which a fraction $p$ is filled, take the logarithm of $f=p$ twice. The first step gives $e^{-(x-x_f)/\lambda}=-\ln p$, and the second gives

$$
x_p=x_f-\lambda\ln(-\ln p).
$$

At $x_f$ itself the filled fraction is $1/e$. The half-filled point lies deeper by $-\lambda\ln(\ln2)=0.37\lambda$. At 1 s, $\ln(t/\tau_0)=29.93$, so $x_f=0.1782\times29.93=5.33$ nm and the half-filled depth is 5.40 nm. The distance between the 10% and 90% points is

$$
x_{0.9}-x_{0.1}=\lambda\ln\frac{\ln10}{\ln(10/9)}=3.08\lambda=0.55\ {\rm nm}.
$$

Multiplying the time by ten adds $\lambda\ln10=0.41$ nm to $x_f$, whatever the starting time. The speed of the front, $dx_f/dt=\lambda/t$, decreases because each further step inward multiplies the waiting time. No electron travels with the front. It marks the depth at which the escape time has become equal to the elapsed time.

The electron current into the near electrode is the sum of the escape rates of all electrons still trapped:

$$
J_p(t)=qN\int_0^d\frac{e^{-t/\tau(x)}}{\tau(x)}\,dx.
$$

Change the variable to $u=t/\tau(x)=(t/\tau_0)e^{-x/\lambda}$. Then $du=-u\,dx/\lambda$, so $dx=-\lambda\,du/u$, and $1/\tau=u/t$. The limit $x=0$ becomes $u=t/\tau_0$ and $x=d$ becomes $u=t/\tau_d$. The minus sign reverses the limits:

$$
J_p=\frac{qN\lambda}{t}\int_{t/\tau_d}^{t/\tau_0}e^{-u}du=\frac{qN\lambda}{t}\left(e^{-t/\tau_d}-e^{-t/\tau_0}\right).
$$

In the window $\tau_0\ll t\ll\tau_d$ the bracket is close to one, and

$$
J_p(t)\simeq\frac{qN\lambda}{t}.
$$

The origin of the inverse time is visible in the distribution of escape times. A slice $dx$ contains $N\,dx=N\lambda\,d(\ln\tau)$ traps per unit area, so equal intervals of $\ln\tau$ hold equal numbers of traps. Each decade of time therefore releases the same charge, $qN\lambda\ln10$. Neither $\tau_0$ nor $d$ appears in the current inside the window; they fix where the window begins and ends. For $t\ll\tau_0$, expansion of the exponentials gives the constant $qN\lambda(1/\tau_0-1/\tau_d)$ instead of a divergence. For $t\gg\tau_d$ the current dies exponentially, because even the deepest traps are empty.

In the example, $qN=0.1602$ C/cm³ and $\lambda=1.782\times10^{-8}$ cm, so $qN\lambda=2.855\times10^{-9}$ C/cm². Division by 1 s gives the electron current quoted at the start.

The amount emptied can be expressed as a depth $X(t)$, the thickness of a completely emptied layer that would have lost the same charge. With the same change of variable,

$$
X=\int_0^d\left(1-e^{-t/\tau(x)}\right)dx=\lambda\int_{t/\tau_d}^{t/\tau_0}\frac{1-e^{-u}}u\,du=\lambda\left[{\rm Ein}(t/\tau_0)-{\rm Ein}(t/\tau_d)\right],
$$

where ${\rm Ein}(v)=\int_0^v(1-e^{-u})\,du/u$. Its behaviour at large $v$ is found by splitting the integral at $u=1$ and writing $E_1(v)=\int_v^\infty e^{-u}du/u$:

$$
{\rm Ein}(v)=\ln v+E_1(v)+\left[\int_0^1\frac{1-e^{-u}}u\,du-\int_1^\infty\frac{e^{-u}}u\,du\right].
$$

Integrate both terms in the bracket by parts, using $1/u=d(\ln u)/du$. The boundary terms vanish, the first integral becomes $-\int_0^1e^{-u}\ln u\,du$, and the second becomes $\int_1^\infty e^{-u}\ln u\,du$. The bracket is thus $-\int_0^\infty e^{-u}\ln u\,du$, which is Euler's constant $\gamma=0.5772$. Hence

$$
{\rm Ein}(v)=\ln v+\gamma+E_1(v).
$$

In the window $E_1(t/\tau_0)$ and ${\rm Ein}(t/\tau_d)$ are both negligible, and

$$
X(t)\simeq x_f+\gamma\lambda=\lambda\left[\ln\frac t{\tau_0}+\gamma\right].
$$

At 1 s this is $5.334+0.577\times0.178=5.44$ nm. The derivative $qN\,dX/dt=qN\lambda/t$ returns the electron current, as charge conservation requires.

After ten years the same model leaves about 11% of the charge in the layer. This figure counts only direct tunnelling to the near electrode, through a flat barrier; hops between traps could lower it considerably. It is also the small difference $d-X$ and so depends strongly on the assumed parameters: a mass of 0.3 gives 27%, a mass of 0.15 less than 0.1%, and $\tau_0=1.5\times10^{-16}$ s about 0.5%. Over all times the charge passed is $qNd=0.160$ μC/cm², since every trap empties once.

## The terminal current and the limits of the law

The first half considered a trap layer $0<x<d$ with filled density $N$, escape time $\tau(x)=\tau_0e^{x/\lambda}$, longest time $\tau_d=\tau(d)$ and $\lambda=\hbar/(2\sqrt{2mE_t})$. For $\tau_0\ll t\ll\tau_d$, the front is at $x_f=\lambda\ln(t/\tau_0)$, the emptied depth is $X=x_f+\gamma\lambda$, and the electron current into the near electrode is $J_p=qN\lambda/t$. In the example $d=10$ nm, $\lambda=0.178$ nm and $\tau_0=10^{-13}$ s. The functions ${\rm Ein}$ and $E_1$ are related by ${\rm Ein}(v)=\ln v+\gamma+E_1(v)$.

An ammeter in the external circuit does not count the electrons that enter the near electrode. It registers the charge that must flow between the plates to keep their potentials equal. To find it, consider a sheet of trapped electrons with charge $-\sigma$ per area at depth $x$. Let $D_-$ and $D_+$ be the electric displacement, positive towards the far electrode, on the near and far sides of the sheet. Gauss's law gives $D_+-D_-=-\sigma$. If the hafnia has permittivity $\varepsilon$ and the blocking layer has thickness $d_b$ and permittivity $\varepsilon_b$, equal plate potentials require

$$
\frac{D_-x}{\varepsilon}+D_+\left(\frac{d-x}{\varepsilon}+\frac{d_b}{\varepsilon_b}\right)=0.
$$

Multiply by $\varepsilon$ and define the electrical thickness $L=d+d_b\varepsilon/\varepsilon_b$. The condition becomes $D_-x+D_+(L-x)=0$. Inserting $D_-=D_++\sigma$ gives

$$
D_+=-\frac{\sigma x}{L},\qquad D_-=\sigma\left(1-\frac xL\right).
$$

The far plate carries the charge $-D_+=\sigma x/L$. When the sheet has escaped to the near electrode, this charge is no longer held on the far plate. No electron has crossed the blocking layer, so the charge must have left through the wire. Each electron leaving depth $x$ therefore contributes $qx/L$ to the external charge. The near plate confirms the balance: it began with $\sigma(1-x/L)$, received $-\sigma$ by tunnelling and $\sigma x/L$ through the wire, and ends neutral.

The terminal current is the electron current with this weight inside the integral:

$$
J_{\rm ext}=\frac{qN}{L}\int_0^dx\,\frac{e^{-t/\tau(x)}}{\tau(x)}\,dx.
$$

Write $s=t/\tau_0$ and $a=t/\tau_d$. With $u=t/\tau(x)$ as before, $x=\lambda\ln(s/u)$, and

$$
J_{\rm ext}=\frac{qN\lambda^2}{Lt}\int_a^s\ln\frac su\,e^{-u}du.
$$

Integrate by parts, differentiating the logarithm to $-1/u$ and integrating $e^{-u}$ to $-e^{-u}$:

$$
\int_a^s\ln\frac su\,e^{-u}du=\left[-e^{-u}\ln\frac su\right]_a^s-\int_a^s\frac{e^{-u}}u\,du=e^{-a}\ln\frac sa-E_1(a)+E_1(s).
$$

Since $s/a=\tau_d/\tau_0=e^{d/\lambda}$, the result for this model at any time is

$$
J_{\rm ext}=\frac{qN\lambda^2}{Lt}\left[\frac d\lambda e^{-t/\tau_d}-E_1(t/\tau_d)+E_1(t/\tau_0)\right].
$$

In the window $E_1(s)$ is negligible. For small $a$ the function ${\rm Ein}(a)$ vanishes, so $E_1(a)\simeq-\ln a-\gamma$. With $\ln a=\ln s-d/\lambda$, the terms in $d/\lambda$ cancel and

$$
J_{\rm ext}\simeq\frac{qN\lambda}{t}\,\frac{\lambda}{L}\left[\ln\frac t{\tau_0}+\gamma\right]=J_p\,\frac{X(t)}L.
$$

The electrons escaping at time $t$ come from a mean depth $X(t)$, which increases slowly. The inverse-time law thus belongs to the current through the oxide–electrode interface, and the terminal current carries a logarithmic factor in addition. Differentiating $\ln J_{\rm ext}$ with respect to $\ln t$ gives the local slope

$$
\frac{d\ln J_{\rm ext}}{d\ln t}=-1+\frac1{\ln(t/\tau_0)+\gamma}.
$$

For the example, with relative permittivities 20 and 9, $L=10+8\times20/9=27.8$ nm. At 1 s, $X/L=5.44/27.8=0.196$, and $J_{\rm ext}=0.196\times2.855\times10^{-9}=5.6\times10^{-10}$ A/cm². The slope is $-1+1/30.51=-0.967$. At 1 ms it is $-0.958$ and at 1000 s it is $-0.973$. Between 1 s and 1000 s the terminal current falls by $1000\times5.437/6.667=815$, which accounts for the opening comparison. On a logarithmic plot the difference from a slope of $-1$ is slight, but the amplitude matters: reading $J_{\rm ext}$ at 1 s as if it were $J_p$ would underestimate $N$ by a factor of 5.1.

The electrostatics was tested separately by solving Poisson's equation numerically for the whole stack with the gradual profile $f(x,t)$. The rate of change of the far-plate charge agreed with the formula to within two parts in $10^4$ at 1 ms, 1 s and 1000 s. If no electron ever crosses the blocking layer, the total external charge is $(qN/L)\int_0^dx\,dx=qNd^2/(2L)=0.029$ μC/cm², or 18% of the trapped charge.

The signal requires an asymmetry between the two sides, which the blocking layer supplies here. An electron that escapes to the far electrode contributes, by the same argument with the plates interchanged, $q(1-x/L)$ in the opposite direction. In a mirror-symmetric capacitor whose two electrodes both accept electrons, every escape to one side is matched on average by an equal and opposite contribution from the other. The mean terminal current at equal potentials is then zero although the traps are emptying.

The initial filling also matters. Suppose the traps were filled by tunnelling for a time $t_p$ and that capture had the same time $\tau(x)$ as escape. The initial filled fraction is then $1-e^{-t_p/\tau}$, and

$$
J_p=qN\int_0^d\frac{e^{-t/\tau}-e^{-(t+t_p)/\tau}}\tau\,dx\simeq qN\lambda\left(\frac1t-\frac1{t+t_p}\right)=\frac{qN\lambda\,t_p}{t(t+t_p)},
$$

with $t$ and $t+t_p$ both inside the window. For $t\gg t_p$ this falls as $1/t^2$, because only a small fraction, about $t_p/\tau$, of the traps deep enough to discharge late were filled. After a 1 s fill, the electron current at 10 s is $1/11=0.091$ of the fully filled value. Equal times are an idealization, since capture requires a bias that brings the trap below the Fermi level and tilts the barrier.

A barrier that is not flat changes both the front and the current. Write $\tau=\tau_0e^{S(x)}$ with $S$ increasing. Now $u=t/\tau$ gives $dx=-du/(uS')$, where $S'=dS/dx$. If $S'$ varies little across the front, it can be taken outside the integral:

$$
J_p\simeq\frac{qN}{t\,S'(x_t)},\qquad S(x_t)=\ln\frac t{\tau_0}.
$$

The local value of $1/S'$ replaces $\lambda$. For a point-like trap in three dimensions, for example, the escape rate has an extra factor of about $1/x$. This adds $1/x$ to $S'$ and, with the front kept at the same depth, lowers $J_p$ at 1 s by about 3%. For a uniform field $F$, counted positive when it raises the trap relative to the electrode, the barrier at distance $y$ from the trap is $E_t-qFy$. In a slowly varying barrier, the substitution $\psi=e^{-\theta}$ gives $\theta'^2-\theta''=\kappa^2$, so $\theta'\simeq\kappa$ and the exponents add along the path:

$$
S(x)=\frac2\hbar\int_0^x\sqrt{2m(E_t-qFy)}\,dy.
$$

The remaining trapped electrons produce such a field in the emptied region. Adding their contributions to $D_-$ gives

$$
F=\frac{qN}\varepsilon\int_X^d\left(1-\frac yL\right)dy=\frac{qN}\varepsilon\left[d-X-\frac{d^2-X^2}{2L}\right].
$$

At 1 s it is 0.030 MV/cm. It helps escape and moves the front from 5.33 to 5.35 nm. A constant field of this size would raise $J_p$ by about 0.5%. The actual field decays as the traps empty, which slows the front slightly and reduces the rise to about 0.2%. A work-function difference of 0.3 V between the electrodes gives $0.3\ {\rm V}/27.8\ {\rm nm}=0.108$ MV/cm. If it helps, the front is at 5.39 nm and $J_p$ is 2.0% larger; if it opposes, they are 5.28 nm and 1.9% smaller. In the opposing case the trap at the front is still 0.44 eV above the Fermi level.

A spread of trap energies preserves the inverse time as long as $t$ lies inside the window for every energy and thermal emission is negligible, because each energy then contributes its own $\lambda(E)/t$ and the mean $\lambda$ appears. A uniform spread of $\pm0.3$ eV changes $J_p$ by 0.5%. The front is affected more: since $\lambda\propto E^{-1/2}$, it lies at about 6.0 nm for 1.2 eV traps and 4.9 nm for 1.8 eV traps. That separation exceeds the intrinsic width of 0.55 nm.

Larger uncertainties in the front come from the tunnelling mass and the prefactor $\tau_0$. With all else fixed, a mass of 0.15 puts it at 6.2 nm and a mass of 0.3 at 4.4 nm, and $J_p$ changes in the same proportion. The one-dimensional rate derived earlier gives $\tau_0=1.5\times10^{-16}$ s, which would move the front inward by 1.15 nm without altering $J_p$. The attraction of the electron to its image in the metal lowers the barrier by $q^2/(16\pi\varepsilon_{\rm opt}z)$. With an optical relative permittivity of 4 and the trap level held fixed, the exponent $S$ gives an escape time shorter by a factor of about 3 and a front advanced by 0.2 nm. These are rough estimates, because the barrier next to the metal changes too quickly for the slowly varying approximation to be accurate.

Thermal emission over the barrier competes at long times. If its time is $\tau_0e^{E_t/k_BT}$, it is $1.6\times10^{12}$ s at 300 K but $1.3\times10^8$ s, about four years, at 358 K. The ten-year tunnelling estimate therefore fails at the higher temperature. For 1.2 eV traps the same expression gives $1.4\times10^7$ s at 300 K, so the shallow end of a $\pm0.3$ eV spread emits thermally within a year even at room temperature. Escape through the Al2O3, with a band 0.8 eV above that of hafnia and the same mass, takes about $10^{11}$ s even for traps at the interface. This is far beyond ten years but slightly shorter than $\tau_d$, so the deepest traps would eventually empty partly to the far side.

Hopping is a more serious matter. An electron at the front could reach emptied traps within a half-sphere of radius $x_f$ on the electrode side. Their expected number is $(2\pi/3)x_f^3N=0.32$ at 1 s. For randomly placed traps, a fraction $1-e^{-0.32}=27\%$ of electrons at the front have at least one such neighbour. A hop also needs matching energies or an exchange of energy with the lattice, so this number is not the fraction that hops. It does show that independent escape is a marginal assumption at 1 s. The expected number grows as $x_f^3$, to 0.59 at 1000 s and 1.4 at ten years, so the assumption weakens further with time. Where hops are frequent, deeper electrons can leave by way of shallower traps, which changes the electron current as well as the front. At $10^{19}$ cm⁻³ the expected number would be about 3, and the assumption would have no justification. The formulas given here should not be used to extract a trap density from so dense a layer unless hopping is known to be suppressed.

The trap depth, mass, density and permittivities used here are assumed for illustration and were not measured on any sample. The example has no tunnel oxide between the trap layer and the electrode. A tunnel oxide that multiplied every escape time by $10^6$ would set the front back by $6\times0.41=2.5$ nm at a given time. In a real stack the oxide also polarizes slowly. If its relaxation times are spread evenly in $\ln\tau$, the integral that gave $J_p$ gives a $1/t$ current for polarization too. The time law alone therefore cannot identify trap discharge. The numerical output below lists the values for all three times and for most of the neglected effects that were estimated.

## Values computed for the example and the checks

```
trap depth 1.5 eV, mass 0.2 m0, tau0 1.0e-13 s
filled trap density 1.00e+18 cm^-3
sheet density of filled traps 1.00e+12 cm^-2
HfO2 10.0 nm, Al2O3 8.0 nm
relative permittivity: HfO2 20.0, Al2O3 9.0
electrical thickness L 27.78 nm
kappa 2.8061 nm^-1, lambda 0.1782 nm
longest escape time tau_d 2.36e+11 s
q N lambda 2.855e-09 C/cm^2
t = 0.001 s: ln(t/tau0) 23.026, front 4.103 nm
  emptied depth 4.206 nm
  electron current 2.855e-06 A/cm^2
  terminal current 4.322e-07 A/cm^2
  terminal log slope -0.9576
t = 1 s: ln(t/tau0) 29.934, front 5.334 nm
  emptied depth 5.437 nm
  electron current 2.855e-09 A/cm^2
  terminal current 5.587e-10 A/cm^2
  terminal log slope -0.9672
t = 1000 s: ln(t/tau0) 36.841, front 6.565 nm
  emptied depth 6.667 nm
  electron current 2.855e-12 A/cm^2
  terminal current 6.852e-13 A/cm^2
  terminal log slope -0.9733
half-filled depth at 1 s 5.399 nm
front width 10-90% 0.550 nm
front advance per decade 0.410 nm
total electron charge 0.1602 uC/cm^2
total terminal charge 0.0288 uC/cm^2
charge left after 10 years, tunnelling only 10.8 %
fill 1 s, read 10 s: current / full-fill current 0.0909
Neglected effects, at t = 1 s unless stated:
self-field 0.0298 MV/cm: front 5.348 nm, electron current x 1.0055
mismatch 0.3 V gives field 0.108 MV/cm
  helping: front 5.386 nm, current x 1.0204
  opposing: front 5.284 nm, current x 0.9812
trap above Fermi level: flat 0.50 eV, opposing field 0.442 eV
image force (optical permittivity 4.0): time / 3.18, front + 0.206 nm
energy spread +-0.3 eV: electron current x 1.0051
mass 0.15 m0: front 6.16 nm
mass 0.3 m0: front 4.35 nm
elastic 1D trap model: tau0 1.54e-16 s, front + 1.15 nm
extra 1/x in rate: electron current x 0.968
thermal emission time: 300 K 1.58e+12 s, 358 K 1.31e+08 s
refilling factor at 358 K 9.1e-08
escape time through Al2O3 (offset 0.8 eV) 1.4e+11 s
emptied traps within hopping reach at front 0.32
```
